# Phonon localisation in a chain with random masses, derived twice

A calculation of heat flow through a randomly layered stack must settle, for each phonon frequency, whether the wave crosses the stack or dies away inside it. If it dies away coherently, thickness enters the transmission exponentially, and in a simulation cell much shorter than the decay length a wave that would die away in the full stack passes almost unweakened. The decision hangs on how the decay length varies with frequency and with the spread of layer masses.

## The model and the result

Masses $m_n=m(1+\varepsilon_n)$ sit at spacing $a$ and are joined by equal springs $K$. The $\varepsilon_n$ are independent, with $\langle\varepsilon_n\rangle=0$ and $\langle\varepsilon_n^2\rangle=\sigma^2$. At angular frequency $\omega$, Newton's law for the displacement $u_n$ is

$$-m_n\omega^2u_n=K(u_{n+1}-2u_n+u_{n-1}).$$

Divide by $K$ and put $x=m\omega^2/K$:

$$u_{n+1}+u_{n-1}=(2-x-x\varepsilon_n)u_n. \qquad (1)$$

Without disorder, $u_n=e^{iqn}$ gives $2\cos q=2-x$, so $x=4\sin^2(q/2)$. I take $0<q<\pi$. The band ends at $\omega_{\max}=2\sqrt{K/m}$.

Let $\gamma$ be the growth rate of the amplitude per site for a solution of (1) started at one end. A solution started at the other end grows in the opposite direction. At an eigenfrequency of a long chain the two join at some interior site, so the mode decays as $e^{-\gamma|n-n_0|}$ on both sides. The localisation length is $\xi=a/\gamma$. To second order in the disorder,

$$\gamma=\frac{\sigma^2}{2}\tan^2\frac q2\;\longrightarrow\;\frac{\sigma^2m\omega^2}{8K}=\frac{\mathrm{Var}(m)\,\omega^2}{8Km}\quad(\omega\to0). \qquad (2)$$

## First derivation: amplitude and phase

Combine neighbouring displacements of a real solution into

$$z_n=u_n-e^{-iq}u_{n-1}.$$

Using (1) for $u_{n+1}$,

$$z_{n+1}=(2\cos q-e^{-iq})u_n-u_{n-1}-x\varepsilon_nu_n=e^{iq}z_n-x\varepsilon_nu_n,$$

because $2\cos q-e^{-iq}=e^{iq}$. Without disorder $z_n$ merely rotates. Its squared modulus, $u_n^2+u_{n-1}^2-2u_nu_{n-1}\cos q$, is a positive quadratic form, so it grows at the same exponential rate as the displacements do.

Write $e^{iq}z_n=R_ne^{i\theta_n}$. Since $e^{iq}z_n=e^{iq}u_n-u_{n-1}$, its imaginary part is $u_n\sin q$, and $u_n=R_n\sin\theta_n/\sin q$. Hence

$$z_{n+1}=R_n\left(e^{i\theta_n}-v_n\sin\theta_n\right),\qquad v_n=\frac{x\varepsilon_n}{\sin q}=\frac{4\sin^2(q/2)\,\varepsilon_n}{2\sin(q/2)\cos(q/2)}=2\varepsilon_n\tan\frac q2 .$$

Taking the squared modulus,

$$\frac{R_{n+1}^2}{R_n^2}=(\cos\theta_n-v_n\sin\theta_n)^2+\sin^2\theta_n=1-v_n\sin2\theta_n+v_n^2\sin^2\theta_n. \qquad (3)$$

No approximation has been made so far. Now use $\ln(1+y)=y-y^2/2+\dots$ and keep second order:

$$\ln\frac{R_{n+1}}{R_n}=\tfrac12\left[-v_n\sin2\theta_n+v_n^2\sin^2\theta_n-\tfrac12v_n^2\sin^22\theta_n\right].$$

The phase $\theta_n$ depends on earlier masses but not on $m_n$. The linear term therefore averages to zero. For the rest,

$$\sin^2\theta-\tfrac12\sin^22\theta=\tfrac14-\tfrac12\cos2\theta+\tfrac14\cos4\theta,$$

so

$$\gamma=\frac{\langle v^2\rangle}{2}\left[\tfrac14-\tfrac12\langle\cos2\theta\rangle+\tfrac14\langle\cos4\theta\rangle\right]. \qquad (4)$$

The two phase averages must be found, not assumed. From $z_{n+1}$, the new phase is $\theta_{n+1}=q+\arg(e^{i\theta_n}-v_n\sin\theta_n)$. Because $e^{2i\arg w}=w/w^*$, for $k=1,2$

$$e^{2ik\theta_{n+1}}=e^{2ikq}e^{2ik\theta_n}\left[\frac{1-v_n\sin\theta_n\,e^{-i\theta_n}}{1-v_n\sin\theta_n\,e^{i\theta_n}}\right]^k
=e^{2ikq}e^{2ik\theta_n}\left[1+2ikv_n\sin^2\theta_n+O(v_n^2)\right].$$

On averaging, the linear term again vanishes. Far along the chain the averages no longer depend on $n$, so

$$(1-e^{2ikq})\langle e^{2ik\theta}\rangle=O(\langle v^2\rangle),\qquad |\langle e^{2ik\theta}\rangle|=O\!\left(\frac{\langle v^2\rangle}{|\sin kq|}\right). \qquad (5)$$

Away from the zeros of $\sin q$ and $\sin2q$ these are small, and (4) becomes

$$\gamma=\frac{\langle v^2\rangle}{8}=\frac{4\sigma^2\tan^2(q/2)}{8}=\frac{\sigma^2}{2}\tan^2\frac q2 .$$

With $\tan^2(q/2)=(x/4)/(1-x/4)$ this is also $\gamma=\sigma^2x/[8(1-x/4)]$, whose limit at small $x$ is (2).

The point $q\to0$ needs care, since $\sin q$ vanishes there. But $\langle v^2\rangle\approx\sigma^2q^2$ vanishes faster, and (5) limits the relative corrections from the phase averages to at most order $\sigma^2q$. The expansion parameter is $v_n\approx\varepsilon_nq$, so at low frequency the masses need not be nearly equal. A finite third moment of $\varepsilon$ makes the cubic remainder negligible as $q\to0$. Exponentially distributed masses, with $\sigma=1$, test this: at $x=0.002$ direct propagation gives $\gamma=(2.48\pm0.03)\times10^{-4}$, against $x/8=2.50\times10^{-4}$.

The same expansion gives the fluctuations. To leading order each step adds $-\frac12v_n\sin2\theta_n$ to $\ln R$, with variance $\frac14\langle v^2\rangle\cdot\frac12=\gamma$. Different steps are uncorrelated because each has zero mean whatever came before. The variance of $\ln R$ after $N$ sites is thus $\gamma N$, equal to its mean. The measured ratio in the example below, at 1 THz, is 0.99.

## Second derivation: reflections that add up

Put one mass $m(1+\varepsilon)$ at site 0 of an otherwise uniform chain. Let $u_n=e^{iqn}+re^{-iqn}$ for $n\le0$ and $u_n=te^{iqn}$ for $n\ge0$. The two forms agree at site 0, so $r=t-1$. Then

$$u_{-1}=e^{-iq}+(t-1)e^{iq}=te^{iq}-2i\sin q,\qquad u_1=te^{iq}.$$

Equation (1) at site 0 reads $2te^{iq}-2i\sin q=(2\cos q-x\varepsilon)t$. Collecting $t$,

$$t=\frac{2i\sin q}{2i\sin q+x\varepsilon}=\frac1{1-iv/2},\qquad |t|^2=\frac1{1+v^2/4},\qquad r=\frac{iv/2}{1-iv/2}=\frac{iv}2-\frac{v^2}4+O(v^3).$$

To leading order one mass reflects a fraction $v^2/4$ of the energy. At long waves this is $\varepsilon^2q^2/4$: the mass defect exerts an inertial force proportional to $\omega^2$, while the chain's resistance to being driven is proportional to $\omega$, so the reflected amplitude goes as $\omega$.

Now build a disordered section between leads of mean mass $m$. Let $n$ masses transmit a fraction $T_n$, with amplitude $t_n$, and let $\rho_n$ be their reflection amplitude for a wave arriving from the right, with its phase referred to the site of the next mass. Repeated reflections between section and next mass form a geometric series:

$$t_{n+1}=\frac{t_n\,t}{1-\rho_nr},\qquad \ln T_{n+1}=\ln T_n-\ln\!\left(1+\frac{v^2}4\right)-2\ln|1-\rho_nr|. \qquad (6)$$

The last term holds the interference. Expanding it gives $2\,\mathrm{Re}(\rho_nr+\frac12\rho_n^2r^2)$. Insert $r$ and average over the new mass, on which $\rho_n$ does not depend:

$$-2\langle\ln|1-\rho_nr|\rangle=-\tfrac12\langle v^2\rangle\,\mathrm{Re}\langle\rho_n\rangle-\tfrac14\langle v^2\rangle\,\mathrm{Re}\langle\rho_n^2\rangle. \qquad (7)$$

The reflection amplitude of the lengthened section, referred one site further on, is

$$\rho_{n+1}=e^{2iq}\left[r+\frac{t^2\rho_n}{1-\rho_nr}\right]=e^{2iq}\left[\rho_n+\frac{iv}2(1+\rho_n)^2+O(v^2)\right],$$

where $t=1+r$ was used. The linear term averages to zero. So $\langle\rho\rangle$ turns by $2q$ at each site, $\langle\rho^2\rangle$ turns by $4q$, and both are fed by slowly varying sources of order $\langle v^2\rangle$. Starting from $\rho_0=0$, the contributions keep turning and do not build up: the averages stay of order $\langle v^2\rangle/|\sin q|$ and $\langle v^2\rangle/|\sin2q|$. The interference term (7) is then of fourth order, and (6) sums to

$$\langle\ln T_N\rangle=-\frac{N\langle v^2\rangle}4 .$$

The outgoing wave, followed backwards through the section, is a complex combination of two real solutions of (1). In a long section its amplitude grows as $e^{\gamma N}$. The incident wave needed for unit output has squared amplitude $1/T_N$, so $\langle\ln T_N\rangle=-2\gamma N$. Comparison gives $\gamma=\langle v^2\rangle/8$ again. The amplitude decay rate is half the reflection probability of one mass.

## What each derivation assumes

Both assume a linear chain, elastic scattering, independent masses and second order in $v$. They differ in the ends and in what is averaged. The first follows a real solution far enough for its phase distribution to become stationary. It needs no leads, and it supplies the fluctuations of $\ln R$. The second assumes leads matched to the mean chain, but its phase averages start at zero, so its formula for $\langle\ln T_N\rangle$ also serves sections shorter than $\xi$. It concerns the mean logarithm, hence the geometric mean $e^{-2\gamma N}$ of the transmission, here called typical, and not the mean of $T$.

They share a weak point. At $q=\pi/2$, where $\sin2q=0$, a quantity that turns by $4q$ per site returns to itself. Neither $\langle\cos4\theta\rangle$ in (4) nor $\langle\rho^2\rangle$ in (7) need then be small, however weak the disorder. For $\sigma=0.1$ direct propagation gives 0.918 of the value from (2). At the upper band edge, $q\to\pi$, $v$ diverges and the expansion itself fails.

Independence can be relaxed. Let $C_l=\langle\varepsilon_n\varepsilon_{n-l}\rangle$ have short range. An earlier mass shifts the phase by $\delta\theta=v_{n-l}\sin^2\theta_{n-l}$, the imaginary part of $-v\sin\theta\,e^{-i\theta}$. The linear term of the first derivation then no longer vanishes; for each $l\ge1$ it adds

$$-\tfrac12\langle v_nv_{n-l}\rangle\left\langle2\cos(2\theta+2lq)\sin^2\theta\right\rangle=+\tfrac14\langle v_nv_{n-l}\rangle\cos2lq,$$

since $\sin^2\theta=\frac12-\frac12\cos2\theta$ and $\langle\cos(2\theta+2lq)\cos2\theta\rangle=\frac12\cos2lq$. Therefore

$$\gamma=\frac12\tan^2\frac q2\left[C_0+2\sum_{l\ge1}C_l\cos2lq\right]. \qquad (8)$$

Suppose layers come in random pairs. Half of all neighbours belong to one pair, so $C_1=\pm\sigma^2/2$. Equal pairs (AA or BB) multiply (2) by $1+\cos2q=2\cos^2q$, nearly 2 at long waves. Opposite pairs (AB or BA) multiply it by $2\sin^2q$, which gives $\gamma\to\sigma^2q^4/4$, proportional to $\omega^4$. The $\omega^2$ law thus requires mass fluctuations that do not cancel over long distances.

## What remains extended

At $\omega=0$ equation (1) is solved by $u_n=$ constant, whatever the masses. With independent masses, this uniform translation is the one extended mode the result leaves in an infinite chain. At small $\omega>0$ the modes are localised, with $\xi\propto1/\omega^2$.

A finite chain of $N$ sites looks different. Modes with $\gamma N<1$ have $\xi$ longer than the chain and spread through it. The boundary is $\tan^2(q_c/2)=2/(\sigma^2N)$, or $q_c\approx\sqrt8/(\sigma\sqrt N)$ for large $\sigma^2N$. Modes are spaced by $\pi/N$ in $q$, so their number is

$$\frac{Nq_c}\pi\approx\frac{\sqrt{8N}}{\pi\sigma}.$$

It grows with length, while its share of all modes falls as $N^{-1/2}$.

## A random GaAs/AlAs stack

Let each monolayer be GaAs or AlAs with equal chance, and let a longitudinal wave travel along the growth direction. Each monolayer is one rigid mass. The two compounds differ mainly in mass, which is why the pair suits the model. With rough typical elastic constants, the mean chain has $a=0.2828$ nm, $\sigma=0.1734$ and top frequency 5.842 THz. The digits are kept so that the arithmetic can be followed; the elastic constants are not that accurate. A stack of $N=3537$ monolayers is 1000 nm thick.

At 1 THz, $x=4(1/5.842)^2=0.1172$, and

$$\gamma=\frac{0.1734^2\times0.1172}{8(1-0.0293)}=4.54\times10^{-4},\qquad \xi=\frac{0.2828\ \text{nm}}{4.536\times10^{-4}}=623\ \text{nm}.$$

Direct propagation gives $\gamma=(4.59\pm0.03)\times10^{-4}$. At 0.5 and 2 THz the formula gives $\xi=2550$ nm and 142 nm. From 1 to 2 THz the length falls by a factor of 4.4, which exceeds 4 because of the factor $1-x/4$. That excess belongs to the rigid-layer model; with two atoms per monolayer, treated below, the factor is about 4.0.

For the whole stack at 1 THz, $2\gamma N=2\times4.536\times10^{-4}\times3537=3.21$, so the typical transmission is $e^{-3.21}=0.04$. Waves sent through random stacks give $\langle\ln T\rangle=-3.21\pm0.02$. Heat flow depends on the mean of $T$, which is raised by the stacks that happen to transmit well: it is about 0.15 here, and it falls with thickness more slowly than the typical value.

The length $\xi$ equals the stack thickness at 0.79 THz. One random stack has 307 modes below that frequency, 8.7 % of the total; the square-root law gives 309. The width of a mode's kinetic energy, relative to a uniform spread, averages 1.00 for modes 10 to 30 and 0.22 near 2.4 THz.

Correlation matters at fixed composition and frequency. At 1 THz, equal pairs raise $\gamma$ to $8.0\times10^{-4}$ and opposite pairs lower it to $1.03\times10^{-4}$. Doubling the frequency raises the opposite-pair value by a factor of 16, to $1.65\times10^{-3}$.

**Beside a real stack.** GaAs is also softer than AlAs. Let $\eta_n$ be a layer's relative excess of spring compliance, shared equally between the half-springs on its two sides. To first order the reflected amplitude is proportional to the perturbation weighted by the square of the incident wave. The mass contributes $x\varepsilon$. The spring stretches $2i\sin(q/2)e^{\pm iq/2}$ contribute $\frac\eta2\left[-4\sin^2(q/2)\right]2\cos q=-x\eta\cos q$. So $\varepsilon$ becomes $\varepsilon-\eta\cos q$: at long waves, where $\cos q$ is close to 1, a heavier layer reflects less if it is also softer, as long as $\eta$ stays below about $2\varepsilon$. The rough elastic constants give $\eta=\pm0.0246$, which comes from a small difference between nearly equal numbers and is therefore uncertain. With this value $\gamma$ at 1 THz falls to 0.75 of its mass-only value, and $\xi$ rises to about 830 nm. A closer pair of constants, 122 and 125 GPa in place of 119 and 125 GPa, gives $\eta=\pm0.012$, a ratio of 0.87 and $\xi$ near 715 nm. Letting cations move against arsenic within a monolayer, with equal springs, lowers $\gamma$ by a few per cent at 1 THz, by about 12 % at 2 THz and by about a quarter at 3 THz.

Anharmonic scattering breaks the elastic assumption. A rough Klemens-type estimate is $1/\tau=2g^2k_BT\omega^2/(C_{44}V_a\omega_{\max})$, with Grüneisen constant $g=1$, shear modulus $C_{44}$ and volume per atom $V_a$. At 300 K and 1 THz it gives a path of about 800 nm, against an energy decay length $a/2\gamma=312$ nm. The path is shorter than the stack, so the coherent value 0.04 should not be relied on at room temperature. Both decay lengths scale as $1/\omega^2$ at low frequency, so in this estimate a lower frequency leaves their ratio unchanged, but it does lengthen the path relative to the fixed stack. A lower temperature lengthens the path at a given frequency.

Real interfaces also mix laterally. In the extreme of complete mixing, scattering goes into all directions at the Rayleigh rate, proportional to $\omega^4$, and the one-dimensional result no longer applies; the rough path at 1 THz is then about 1900 nm if the sound speeds along the growth direction are used for all directions, and nearer 1400 nm once the slower transverse waves of the cubic crystal are counted. For the decision at the start, (2) is a guide when layers differ mainly in mass and are laterally uniform, incidence is normal, the masses of different layers are uncorrelated, the frequency lies well below the top of the band (for this pair, up to about 2 THz), and the inelastic path is much longer than the stack. If the masses are correlated over a short range, (8) takes the place of (2), except near its zeros. For random blocks of $L$ equal layers, (8) vanishes at $qL=\pi$, with $q$ taken from the mean chain. The true $\gamma$ vanishes instead where a block of one compound is transparent, that is where that compound's own phase advance per site times $L$ equals $\pi$. For blocks of ten monolayers these points lie at 0.84 and 1.01 THz, on either side of the zero of (8) at 0.91 THz, and in that range (8) cannot be used. The numerical output lists the main values used here.

## Computed results

```
Mean monolayer mass: 123.27 u; relative rms sigma: 0.1734
Inputs: lattice constant 0.5655 nm, C44 59 GPa
C11 GaAs, AlAs: 119, 125 GPa
Monolayer spacing: 0.2828 nm; spring: 68.95 N/m
Sound speed: 5189 m/s; top frequency: 5.842 THz
Stack: 3537 monolayers, 1000.1 nm
0.5 THz: x = 0.02930, q = 0.1714 rad
  gamma formula 1.109e-04, low-frequency form 1.101e-04 per layer
  gamma simulated 1.097e-04 +- 1.3e-06 per layer
  localisation length, formula: 2550 nm
1.0 THz: x = 0.11720, q = 0.3440 rad
  gamma formula 4.536e-04, low-frequency form 4.403e-04 per layer
  gamma simulated 4.586e-04 +- 2.7e-06 per layer
  localisation length, formula: 623 nm
  variance/mean of ln amplitude: 0.991
2.0 THz: x = 0.46881, q = 0.6988 rad
  gamma formula 1.995e-03, low-frequency form 1.761e-03 per layer
  gamma simulated 2.001e-03 +- 5.5e-06 per layer
  localisation length, formula: 142 nm
Simulated frequency exponent, 0.5 to 1 THz: 2.06
Exponential masses, x = 0.002: simulated 2.484e-04 +- 2.5e-06
  Var(m) omega^2/(8 K <m>): 2.500e-04 per site
equal pairs, 1 THz: simulated 8.107e-04 +- 3.5e-06, formula 8.040e-04
AB/BA pairs, 1 THz: simulated 1.032e-04 +- 1.3e-06, formula 1.032e-04
AB/BA pairs, 2 THz: simulated 1.664e-03 +- 5.1e-06, formula 1.651e-03
q = pi/2, sigma = 0.1: simulated/formula = 0.918
1 THz mean ln T: simulated -3.213 +- 0.022, formula -3.209
  typical transmission exp(-2 gamma N): 0.0404
Crossover (length = stack): 0.794 THz
Modes below it: counted 307, N q/pi 306.9, sqrt law 308.9
Share of all modes below it: 8.7 %
Zero mode: relative variation of displacement below 1e-4: True
Relative width, modes 10-30: 1.001; near 2.38 THz: 0.220
Relative compliance contrast: 0.0246
With random springs: simulated 3.394e-04 +- 2.3e-06, formula 3.405e-04
  gamma with springs / masses only: 0.751
Two-atom monolayer: gamma / rigid-layer formula: 0.963 +- 0.006
Energy decay length 1/(2 gamma): 312 nm
Anharmonic path, 300 K, Grueneisen 1, rough: 777 nm
  anharmonic path / energy decay length: 2.49
Transverse sound speed: 3610 m/s
Rayleigh path if layers fully mix, rough: 1860 nm
```
